# Spin-Channel Transmissions from Conductance and Shot Noise of a Single-Orbital Contact

## Problem

A phase-coherent contact joins two metallic leads through one orbital mode. Its conductance is $G=e^2/h$. Its zero-temperature Fano factor is $F=S/(2eI)=0.32$, where $I$ is the mean current and $S$ the one-sided spectral density of the current noise at low frequency. What are the transmissions of the two spin channels, and which of them belongs to spin up?

Electrons are treated as non-interacting, apart from a possible static spin-dependent potential. The transmissions are constant over the energy window opened by the bias $V$, and spin along a fixed axis is conserved; this last condition is relaxed below. Write $g=G/(e^2/h)$, so that $g=1$.

## A tempting solution

A spin-degenerate orbital can conduct up to $2e^2/h$. The contact shows half of that, which suggests that one spin species carries most of the current. For one channel of transmission $T$ the Fano factor is $1-T$, so

$$T_\uparrow = 1-F = 0.68 .$$

The other spin supplies the rest of the conductance,

$$T_\downarrow = g-T_\uparrow = 0.32 ,$$

and the current is polarized toward spin up.

## Where it fails

The two numbers add up to the right conductance, but they do not return the noise. Both channels fluctuate, and each contributes in proportion to $T(1-T)$, as derived below. For 0.68 and 0.32 this gives

$$F=\frac{0.68\times0.32+0.32\times0.68}{1}=0.435 ,$$

not 0.32. The faulty step applies the one-channel law $F=1-T$ to the total noise of two channels. With two channels, $1-F$ is the mean transmission weighted by each channel's share of the current. It equals the transmission of a channel only if both transmissions are equal or one of them is zero. At $g=1$ these cases give $F=0.5$ and $F=0$, so neither fits the data.

There is a second fault. Nothing in the data mentions up or down, so the arrows were put in by hand.

## Conductance and noise of two channels

In one spin channel, states in an energy interval $dE$ arrive at the contact at the rate $dE/h$: the density of states per unit length for one direction of motion is $dE/(2\pi\hbar v)$, and multiplication by the velocity $v$ removes $v$. At zero temperature every state in the window $eV$ is filled on the source side and empty on the drain side. During a long time $\tau$ each channel therefore makes $N=eV\tau/h$ attempts, each succeeding with probability $T_i$.

The mean transferred charge is $eN(T_1+T_2)$. Division by $\tau$ gives

$$I=\frac{e^2}{h}(T_1+T_2)V,\qquad g=T_1+T_2. \tag{1}$$

One attempt transfers $n=0$ or $1$ electron. Since $n^2=n$, its variance is $T_i-T_i^2=T_i(1-T_i)$. Attempts are independent for non-interacting electrons, so variances add. The charge variance divided by $\tau$ is the two-sided noise density at zero frequency; the one-sided density is twice that:

$$S=\frac{2e^2}{\tau}N\sum_i T_i(1-T_i)=\frac{2e^3V}{h}\sum_iT_i(1-T_i).$$

Dividing by $2eI=(2e^3V/h)\,g$ gives

$$F=\frac{T_1(1-T_1)+T_2(1-T_2)}{T_1+T_2}. \tag{2}$$

## Recovering the pair

The numerator of (2) is $g-(T_1^2+T_2^2)$. Hence

$$T_1^2+T_2^2=g(1-F)=0.68 .$$

This is where the number 0.68 belongs. Squaring (1) gives $g^2=T_1^2+T_2^2+2T_1T_2$, and therefore

$$T_1T_2=\frac{g^2-g(1-F)}{2}=\frac{1-0.68}{2}=0.16 .$$

Sum and product fix the polynomial $(T-T_1)(T-T_2)=T^2-gT+T_1T_2$, and so fix its two roots as an unordered pair. The discriminant is

$$D=g^2-4T_1T_2=2g(1-F)-g^2=1.36-1=0.36,$$

so that

$$T_\pm=\frac{g\pm\sqrt D}{2}=\frac{1\pm0.6}{2}=0.8,\;0.2. \tag{3}$$

Substitution in (2) confirms the noise: $0.8\times0.2+0.2\times0.8=0.32$. No other pair satisfies both data. The magnitude of the current polarization is $(0.8-0.2)/(0.8+0.2)=0.6$.

## The labels

Equations (1) and (2) do not change when $T_1$ and $T_2$ are exchanged. The assignments $(T_\uparrow,T_\downarrow)=(0.8,0.2)$ and $(0.2,0.8)$ both fit, and the sign of the polarization remains unknown. A spin-sensitive detector would settle it, as would independent knowledge of which spin has the lower barrier, provided that transmission falls as the barrier rises. Resonances can break that rule.

If spin is not conserved, even the phrase "transmission of spin up" needs care. Let $t$ be the $2\times2$ matrix of transmission amplitudes and $v_i$ the orthonormal eigenvectors of $t^\dagger t$, with eigenvalues $T_i$. Then

$$(tv_i)^\dagger(tv_j)=v_i^\dagger t^\dagger t\,v_j=T_i\delta_{ij}.$$

The transmitted waves of the two eigenchannels are orthogonal. Current conservation gives $r^\dagger r=1-t^\dagger t$ for the reflection matrix $r$, so the reflected waves are orthogonal too. The counting argument then applies to each eigenchannel, and (3) yields the eigenvalues of $t^\dagger t$.

Suppose the outgoing spins are rotated after the barrier by an angle $\theta$ about an axis perpendicular to the up-down axis. Then $t=R\,\mathrm{diag}(\sqrt{0.8},\sqrt{0.2})$ with $R$ unitary. The product $t^\dagger t$ does not contain $R$, so $g$ and $F$ are unchanged. The transmission into outgoing spin up, summed over incoming spins, is

$$(tt^\dagger)_{\uparrow\uparrow}=0.8\cos^2\tfrac\theta2+0.2\sin^2\tfrac\theta2 .$$

It equals 0.80, 0.65 and 0.20 for $\theta=0^\circ$, $60^\circ$ and $180^\circ$. Conductance and noise cannot tell these three contacts apart.

## Which data are admissible

Not every $(g,F)$ with $0<g\le2$ comes from two channels. Three conditions are needed:

- Real roots require $D\ge0$, or $F\le1-g/2$.
- A non-negative product $T_1T_2$ requires $F\ge1-g$.
- The condition $(1-T_1)(1-T_2)=1-g+T_1T_2\ge0$, multiplied by 2, reads $2-3g+g^2+gF\ge0$, or $F\ge(g-1)(2-g)/g$.

They also suffice. Real roots with positive sum and non-negative product are both non-negative. The third condition puts both roots on the same side of 1, and a sum of at most 2 then leaves none above 1.

At $g=1$ the range is $0\le F\le0.5$, and (3) becomes $T_\pm=(1\pm\sqrt{1-2F})/2$. The limit $F=0$ is one open and one closed spin channel. The limit $F=0.5$ is the spin-degenerate contact with both transmissions equal to 0.5. The given contact lies between them.

Errors in the data propagate through the derivatives of (3). At fixed $g$, $\partial D/\partial F=-2g$; at fixed $F$, $\partial D/\partial g=2(1-F)-2g$. Since $\partial\sqrt D=\partial D/(2\sqrt D)$,

$$\frac{\partial T_\pm}{\partial F}=\mp\frac{g}{2\sqrt D}=\mp0.83,\qquad
\frac{\partial T_\pm}{\partial g}=\frac12\pm\frac{1-F-g}{2\sqrt D}.$$

The second expression is 0.23 for the larger transmission and 0.77 for the smaller. An error of 0.01 in $F$ moves each transmission by about 0.008. Near the spin-degenerate limit $D\to0$ these slopes diverge, and a small splitting is hard to resolve.

## Why the single orbital matters

With a third open channel there are three unknowns and two data. The set $\{0.811,\,0.139,\,0.050\}$ also has $g=1$ and $F=0.32$. The assumption of one orbital therefore carries part of the answer.

The third cumulant of the transferred charge can expose a failure of that assumption. For one attempt it is

$$T(1-T)^3+(1-T)(-T)^3=T(1-T)\left[(1-T)^2-T^2\right]=T(1-T)(1-2T).$$

For two channels with $T_2=1-T_1$ the contributions are opposite and cancel. For the three-channel set their sum is 0.034, counting one attempt per channel. For any number of channels with $g=1$, the sum is $g^3-3g\sum_iT_i^2+2\sum_iT_i^3=6\sum_{i<j<k}T_iT_jT_k$, which vanishes only if at most two channels are open. At zero temperature and with a constant voltage across the contact, a non-zero value at $g=1$ would thus contradict the two-channel model. A zero value would exclude a third open channel, but would not show that the two channels are the spins of one orbital. In a real circuit, a series resistance lets the current fluctuations change that voltage, which gives even the two-channel contact a non-zero third cumulant. At finite temperature thermal fluctuations contribute as well: at the 0.1 mV and 30 mK used below they give the two-channel contact 0.025, close to the three-channel value. Both effects would have to be accounted for first.

## Noise at finite temperature

A measurement is made at some temperature $\Theta$. Let $f_L$ and $f_R$ be the Fermi occupations of source and drain at one energy. In one attempt an electron crosses forward with probability $Tf_L(1-f_R)$ and backward with probability $Tf_R(1-f_L)$; if both states are filled, no net charge passes. The mean transfer is $T(f_L-f_R)$ and the variance is

$$T\left[f_L(1-f_R)+f_R(1-f_L)\right]-T^2(f_L-f_R)^2 .$$

Put $x=eV/(2k_B\Theta)$. Fermi functions obey $f_R(1-f_L)=e^{-2x}f_L(1-f_R)$, and the difference $f_L(1-f_R)-f_R(1-f_L)$ is $f_L-f_R$. The square bracket is therefore $(f_L-f_R)(1+e^{-2x})/(1-e^{-2x})=(f_L-f_R)\coth x$, whose energy integral is $eV\coth x$. Expanding the products also shows that

$$(f_L-f_R)^2=\left[f_L(1-f_R)+f_R(1-f_L)\right]-f_L(1-f_L)-f_R(1-f_R).$$

Each of the last two terms integrates to $k_B\Theta$, because $f(1-f)=-k_B\Theta\,df/dE$. Thus

$$S=\frac{2e^2}{h}\left[g\,eV\coth x-\sum_iT_i^2\,(eV\coth x-2k_B\Theta)\right].$$

Division by $2eI$ and use of $\sum_iT_i^2=g(1-F)$ give

$$\frac{S}{2eI}=F\coth x+\frac{1-F}{x}. \tag{4}$$

Here $F$ is still the zero-temperature Fano factor. Solving (4) for it gives $F=(S/2eI-1/x)/(\coth x-1/x)$.

## Numbers for a semiconductor constriction

Consider a split-gate constriction in a GaAs electron gas, reached through metallic ohmic contacts. The values that follow are rough typical ones. The bias is 0.1 mV and the electron temperature 30 mK, which is low but within reach of a dilution refrigerator at zero bias; heating by the bias is estimated below. The contact resistance is $h/e^2=25.8$ kΩ, the current is 3.87 nA, and

$$S=2eIF=3.97\times10^{-28}\ \mathrm{A^2/Hz}$$

at zero temperature. The low-frequency treatment requires frequencies far below $eV/h=24$ GHz; the thermal correction below also needs them well below $k_B\Theta/h=0.6$ GHz.

**Temperature.** With $k_B\Theta=2.59$ μeV, $x=19.3$ and (4) gives $S/(2eI)=0.32+0.68/19.3=0.355$. Taking this for $F$ would yield 0.77 and 0.23. Subtracting the equilibrium noise $4k_B\Theta G$, which is $1/x=0.052$ in the same units, leaves 0.303, too little. The further division by $\coth x-1/x=0.948$ restores 0.32, provided $\Theta$ is the electron temperature next to the constriction under bias. The power $GV^2=0.39$ pW must flow out through the leads. If half of it leaves through each of two leads of resistance $R=250$ Ω by electronic heat conduction alone, the Wiedemann-Franz law with Lorenz number $L_0=2.44\times10^{-8}$ V²/K² gives $\Theta^2\approx\Theta_0^2+RGV^2/L_0$, or about 70 mK for $\Theta_0=30$ mK. Then $S/(2eI)=0.40$, and a correction made with 30 mK yields $F=0.37$ and the pair 0.76 and 0.24. Phonon cooling or leads of lower resistance reduce this heating; 25 Ω per lead gives 36 mK.

**Energy dependence.** Model the barrier as an inverted parabola with $\hbar\omega_x=1$ meV, for which $T=1/(1+e^{-2\pi\epsilon/\hbar\omega_x})$ at energy $\epsilon$ above its top. Numerical integration of the wave equation at the two energies concerned reproduced 0.8 and 0.2 within $10^{-4}$. Solving for $\epsilon$ gives $\pm(\hbar\omega_x/2\pi)\ln4$, a spin splitting of 0.44 meV. At zero temperature, a bias window placed symmetrically about these energies leaves $g=1$ and changes $F$ only to 0.3202. Linear changes cancel over the window, and the curvature of $T(1-T)$ with respect to $2\pi\epsilon/\hbar\omega_x$ is $T(1-T)[1-6T(1-T)]=0.16\times0.04$, which is small. If the window instead starts at these energies and extends upward by $eV$, the data themselves become $g=1.10$ (taken as $I/V$) and $F=0.291$, and the inferred pair is 0.85 and 0.26. The differential quantities $dI/dV$ and $dS/dI$ would instead return the transmissions at the upper edge of the window, 0.88 and 0.32.

**Series resistance.** Let the ohmic contacts add $R_s=500$ Ω, taken as noiseless. A source fluctuation $\xi$ changes the voltage across the constriction by $-R_s\delta I$, so $\delta I=\xi-GR_s\delta I$ and $\delta I=\xi/(1+GR_s)$. The apparent conductance falls to $g=0.981$ and $S/(2eI)$ to $0.32/(1+GR_s)^2=0.308$. Uncorrected, these data give 0.805 and 0.176; the smaller transmission is 12% below its true value.

**Other channels and spin rotation.** With a subband spacing of 3 meV, the next orbital transmits about $3\times10^{-8}$ in the barrier model for the more transparent spin, so the single-orbital assumption holds there. For an effective mass $m=0.067$ electron masses, a Rashba parameter $\alpha=0.3$ meV nm and a length $L=200$ nm, the Rashba part of the spin-orbit rotation is $2m\alpha L/\hbar^2=0.11$ rad. For spins perpendicular to the spin-orbit field, and with the Zeeman field neglected during the passage, the flip probability $\sin^2(0.11/2)$ from this part alone is about 0.3%. The Dresselhaus term of GaAs, left out here, can be of similar size.

**Comparison with real constrictions.** A splitting of 0.44 meV needs a field of 7.6 T if the effective $g$-factor is 1. The field must lie in the plane of the electron gas: a perpendicular field of this size has a cyclotron energy of 13 meV, far above the barrier and subband energies used here. An in-plane field also acts on the orbital motion: at 7.6 T the magnetic length is 9 nm, comparable with the thickness of the electron layer, so the field shifts the subbands and raises the effective mass across its direction. These changes are left out here. The $g$-factor of 1 assumes exchange enhancement over the bulk GaAs magnitude of roughly 0.4, with which the field would be more than twice as large. The neglect of interactions is a serious limitation: the bare Coulomb energy of two electrons 50 nm apart, with relative permittivity 13, is 2.2 meV, five times the splitting. A static spin-dependent barrier can absorb the average effect of this repulsion, but correlated or inelastic scattering would alter the noise itself, and its effect on the pair is not estimated here. Of the effects computed, the one-sided window, the uncorrected thermal noise and the heating of the leads shift the transmissions most, by 0.03 to 0.06 when $g$ is taken as $I/V$. The remaining values are in the numerical output.

## Answer

Within the two-channel model the transmissions are 0.8 and 0.2. The data do not say which of them belongs to spin up.

## Table of computed values

```
Input g, F: 1.0000, 0.3200 [1]
Sum of squared transmissions: 0.68 [1]
Product of transmissions: 0.16 [1]
Square root of discriminant: 0.6 [1]
Recovered transmissions: 0.8000, 0.2000 [1]
Polarization magnitude: 0.6 [1]
Largest F at this g (spin degenerate): 0.5 [1]
Spin rotation 0 deg: T_up, T_down, g, F: 0.8000, 0.2000, 1.0000, 0.3200 [1]
Spin rotation 60 deg: T_up, T_down, g, F: 0.6500, 0.3500, 1.0000, 0.3200 [1]
Spin rotation 180 deg: T_up, T_down, g, F: 0.2000, 0.8000, 1.0000, 0.3200 [1]
Three-channel set with same g, F: 0.8113, 0.1387, 0.0500 [1]
Third cumulant per attempt, three channels: 0.03375 [1]
Third cumulant per attempt, two channels: 0 [1]
dT/dF, larger and smaller: -0.8333, 0.8333 [1]
dT/dg, larger and smaller: 0.2333, 0.7667 [1]
Bias: 0.1 [mV]
Electron temperature: 30 [mK]
Thermal energy kT: 2.5852 [micro-eV]
x = eV/(2kT): 19.341 [1]
Conductance: 38.74 [microsiemens]
Contact resistance: 25813 [ohm]
Current: 3.874 [nA]
Zero-temperature shot noise: 3.9724e-28 [A^2/Hz]
Equilibrium thermal noise: 6.4184e-29 [A^2/Hz]
Raw S/(2eI) at this temperature: 0.35516 [1]
Transmissions if heat is ignored: 0.7691, 0.2309 [1]
F after thermal correction: 0.32 [1]
Transmissions after thermal correction: 0.8000, 0.2000 [1]
Barrier energy hbar omega_x: 1 [meV]
Spin splitting in barrier model: 0.44127 [meV]
Assumed effective g-factor: 1 [1]
Field for this splitting: 7.6234 [T]
Symmetric bias window: g, F: 1.0000, 0.3202 [1]
Symmetric bias window: inferred T: 0.7998, 0.2002 [1]
One-sided bias window: g, F: 1.1006, 0.2912 [1]
One-sided bias window: inferred T: 0.8456, 0.2550 [1]
Subband spacing: 3 [meV]
Next-subband transmission: 2.605e-08 [1]
Series resistance: 500 [ohm]
With series resistance: apparent g: 0.981 [1]
With series resistance: S/(2e G V_contact): 0.30795 [1]
With series resistance: inferred T: 0.8049, 0.1761 [1]
Effective mass / electron mass: 0.067 [1]
Rashba parameter: 0.3 [meV nm]
Constriction length: 200 [nm]
Spin-orbit rotation angle: 0.10551 [rad]
Spin-flip probability: 0.0027806 [1]
Frequency scale eV/h: 24.18 [GHz]
Relative permittivity: 13 [1]
Coulomb distance: 50 [nm]
Bare Coulomb energy: 2.2153 [meV]
```
